# The Statistical Equilibrium Constant 4/9 for Halide Exchange in TiCl2Br2: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""
Result under test: for 2 TiCl2Br2 <-> TiCl3Br + TiClBr3 the statistical
equilibrium constant is K = sigma2^2/(sigma3*sigma1) = 4/9.
Symbols: n = number of Cl in TiCl(n)Br(4-n); sigma = number of proper
rotations carrying a molecule into itself; q = molecular partition function;
K = q3*q1/q2^2. Lengths are in nm, force constants in N/m, masses in u.
The model potential has one stretch per ligand and one bend per ligand pair.
"""
from itertools import combinations, permutations, product
from math import factorial
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize
from pyscf import gto, scf

temperature = 400.0                       # K
pressure = 1.0                            # Torr
bond_length = {"Cl": 0.22, "Br": 0.23}    # nm, rough typical values
stretch = {"Cl": 270.0, "Br": 220.0}      # N/m, rough typical values
bend = 2.7                                # eV/rad^2, rough typical value
mass = {"Ti": 48.0, "Cl": 35.0, "Br": 79.0}   # mass numbers used as masses
directions = np.array([[1, 1, 1], [1, -1, -1],
                       [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)
pairs = list(combinations(range(4), 2))
names = ["TiBr4", "TiClBr3", "TiCl2Br2", "TiCl3Br", "TiCl4"]
gas_constant = const.R
target = 4 / 9


def ligands(n):
    return ["Cl"] * n + ["Br"] * (4 - n)


def ligand_positions(labels):
    return np.array([bond_length[a] * d for a, d in zip(labels, directions)])


def proper_rotations(labels, points):
    """Ligand permutations that a proper rotation about Ti can produce."""
    found = []
    for perm in permutations(range(4)):
        if any(labels[i] != labels[perm[i]] for i in range(4)):
            continue
        image = points[list(perm)]
        matrix = np.linalg.lstsq(points, image, rcond=None)[0]
        if (np.allclose(points @ matrix, image, atol=1e-9)
                and np.allclose(matrix @ matrix.T, np.eye(3), atol=1e-9)
                and np.linalg.det(matrix) > 0):
            found.append(perm)
    return found


# Symmetry numbers from the coordinates, against the count of labelled wells
sigma = [len(proper_rotations(ligands(n), ligand_positions(ligands(n))))
         for n in range(5)]
for n in range(5):
    assert abs(1 / sigma[n] - 2 / (factorial(n) * factorial(4 - n))) < 1e-12
K_stat = sigma[2]**2 / (sigma[3] * sigma[1])
assert abs(K_stat - target) < 1e-12

# Explicit placement of four Cl and four Br on two labelled molecules
count = [0] * 5
for chlorine_sites in combinations(range(8), 4):
    count[sum(site < 4 for site in chlorine_sites)] += 1
assert abs(count[3] / count[2] - K_stat) < 1e-12

# Isotopic species: each is a class of labelings equivalent under rotation
abundance = {"Cl35": 0.75, "Cl37": 0.25, "Br79": 0.5, "Br81": 0.5}  # rough
rotations = proper_rotations(["X"] * 4, directions)
assert len(rotations) == 12
isotope_sum = np.zeros(5)
isotope_species = [0] * 5
seen = set()
for labeling in product(abundance, repeat=4):
    images = [tuple(labeling[i] for i in perm) for perm in rotations]
    representative = min(images)
    if representative in seen:
        continue
    seen.add(representative)
    n = sum(label.startswith("Cl") for label in labeling)
    isotope_species[n] += 1
    weight = np.prod([abundance[label] for label in labeling])
    isotope_sum[n] += weight / images.count(labeling)
K_isotopes = isotope_sum[3] * isotope_sum[1] / isotope_sum[2]**2
assert abs(K_isotopes - K_stat) < 1e-12


def internal_coordinates(flat):
    xyz = flat.reshape(5, 3)
    bonds = xyz[1:] - xyz[0]
    r = np.linalg.norm(bonds, axis=1)
    angles = [np.arccos(bonds[i] @ bonds[j] / (r[i] * r[j]))
              for i, j in pairs]
    return np.concatenate([r, angles])


def molecule_data(n, mixed_bend_scale=1.0):
    """Log translational and rotational factors (no sigma), frequencies."""
    labels = ligands(n)
    xyz = np.vstack([np.zeros(3), ligand_positions(labels)])
    m = np.array([mass["Ti"]] + [mass[a] for a in labels])
    step = 1e-5
    slopes = np.array([(internal_coordinates(xyz.ravel() + step * e)
                        - internal_coordinates(xyz.ravel() - step * e))
                       / (2 * step) for e in np.eye(15)]).T
    bends = [bend * const.e * 1e18
             * (mixed_bend_scale if labels[i] != labels[j] else 1.0)
             for i, j in pairs]
    force = np.array([stretch[a] for a in labels] + bends)
    hessian = slopes.T @ (force[:, None] * slopes)
    root_mass = np.sqrt(np.repeat(m, 3) * const.atomic_mass)
    values = np.linalg.eigvalsh(hessian / np.outer(root_mass, root_mass))
    assert np.max(np.abs(values[:6])) < 1e-8 * values[6]
    omega = np.sqrt(values[6:])
    centred = xyz - m @ xyz / m.sum()
    inertia = (np.sum(m * np.sum(centred**2, axis=1)) * np.eye(3)
               - (centred * m[:, None]).T @ centred)
    return (1.5 * np.log(m.sum()),
            0.5 * np.log(np.linalg.det(inertia)), omega)


def reaction_factor(logs):
    return float(np.exp(logs[3] + logs[1] - 2 * logs[2]))


def quantum_log(omega, T):
    return -np.sum(np.log(2 * np.sinh(const.hbar * omega
                                      / (2 * const.k * T))))


# Rigid-rotor harmonic-oscillator factors from masses, shapes and vibrations
data = {n: molecule_data(n) for n in (1, 2, 3)}
translation = reaction_factor({n: d[0] for n, d in data.items()})
rotation = reaction_factor({n: d[1] for n, d in data.items()})
vibration = reaction_factor({n: -np.sum(np.log(d[2]))
                             for n, d in data.items()})
without_sigma = translation * rotation * vibration
K_classical = without_sigma * K_stat
assert abs(without_sigma - 1) < 1e-6      # finite-difference slopes


def quantum_constant(T):
    vib = reaction_factor({n: quantum_log(d[2], T) for n, d in data.items()})
    return K_stat * translation * rotation * vib


K_quantum = quantum_constant(temperature)
assert abs(quantum_constant(1e5) / K_stat - 1) < 1e-5   # classical limit

stiff = {n: molecule_data(n, 1.05) for n in (1, 2, 3)}
K_stiff = K_stat * reaction_factor(
    {n: d[0] + d[1] - np.sum(np.log(d[2])) for n, d in stiff.items()})

# Composition when only the single reaction runs, from pure TiCl2Br2
extent = brentq(lambda y: y**2 - K_stat * (1 - 2 * y)**2, 0, 0.5)
assert abs(extent - 2 / 7) < 1e-9

# Composition when all redistributions run: minimum of the Gibbs energy
log_sigma = np.log(sigma)
numbers = np.arange(5)
result = minimize(
    lambda x: np.sum(x * (np.log(x) + log_sigma)), np.full(5, 0.2),
    jac=lambda x: np.log(x) + log_sigma + 1, method="SLSQP",
    bounds=[(1e-9, 1)] * 5, options={"ftol": 1e-14, "maxiter": 300},
    constraints=[
        {"type": "eq", "fun": lambda x: np.sum(x) - 1,
         "jac": lambda x: np.ones(5)},
        {"type": "eq", "fun": lambda x: numbers @ x - 2,
         "jac": lambda x: numbers.astype(float)}])
fractions = result.x
binomial = np.array([1, 4, 6, 4, 1]) / 16
assert np.max(np.abs(fractions - binomial)) < 1e-4      # optimizer accuracy
K_mixture = fractions[3] * fractions[1] / fractions[2]**2
assert abs(K_mixture - K_stat) < 1e-3

# Electronic exchange energy at the fixed model geometries
energy = {}
for n in (1, 2, 3):
    labels = ligands(n)
    atoms = [("Ti", (0.0, 0.0, 0.0))]
    atoms += [(a, tuple(10 * p))
              for a, p in zip(labels, ligand_positions(labels))]
    mol = gto.M(atom=atoms, basis="def2-svp", unit="Angstrom", verbose=0)
    mf = scf.RHF(mol).density_fit()
    mf.chkfile = None
    mf.conv_tol = 1e-8
    energy[n] = mf.kernel()
    assert mf.converged
hartree = const.physical_constants["Hartree energy"][0]
exchange = ((energy[3] + energy[1] - 2 * energy[2])
            * hartree * const.N_A / 1000)
RT = gas_constant * temperature / 1000
K_energy = K_stat * np.exp(-exchange / RT)

print(f"temperature: {temperature:.0f} K; pressure: {pressure:.1f} Torr")
print(f"bond lengths Ti-Cl, Ti-Br: {bond_length['Cl']:.2f}, "
      f"{bond_length['Br']:.2f} nm")
print(f"stretch constants Ti-Cl, Ti-Br: {stretch['Cl']:.0f}, "
      f"{stretch['Br']:.0f} N/m")
print(f"bend constant: {bend:.1f} eV/rad^2")
print("masses Ti, Cl, Br:", mass["Ti"], mass["Cl"], mass["Br"], "u")
for n in range(5):
    print(f"symmetry number of {names[n]}: {sigma[n]}")
print(f"K from symmetry numbers: {K_stat:.6f}")
print(f"arrangements with 2+2 Cl: {count[2]}; with 3+1 Cl: {count[3]}")
print("isotopic species of TiClBr3, TiCl2Br2, TiCl3Br:",
      *isotope_species[1:4])
print(f"K summed over isotopic species: {K_isotopes:.6f}")
for n in (1, 2, 3):
    wave = data[n][2] / (2 * np.pi * const.c * 100)
    print(f"{names[n]} model vibrations: {wave[0]:.0f} to "
          f"{wave[-1]:.0f} cm^-1")
print(f"translational factor in K: {translation:.6f}")
print(f"rotational factor in K, sigma left out: {rotation:.6f}")
print(f"classical vibrational factor in K: {vibration:.6f}")
print(f"product of these three factors: {without_sigma:.6f}")
print(f"K, classical model with sigma: {K_classical:.6f}")
print(f"reaction entropy: {gas_constant * np.log(K_stat):.3f} J/(mol K)")
print(f"reaction Gibbs energy: {-RT * np.log(K_stat):.3f} kJ/mol")
print("single reaction, from pure TiCl2Br2:")
print(f"  TiCl2Br2 left: {pressure * (1 - 2 * extent):.4f} Torr")
print(f"  TiCl3Br and TiClBr3, each: {pressure * extent:.4f} Torr")
print("all redistributions, from pure TiCl2Br2:")
for n in range(5):
    print(f"  {names[n]}: {pressure * fractions[n]:.4f} Torr")
print(f"K from this five-species mixture: {K_mixture:.4f}")
print(f"K with quantum vibrations: {K_quantum:.6f} "
      f"(change {100 * (K_quantum / K_stat - 1):+.4f} %)")
print(f"K with Cl-Ti-Br bends 5 % stiffer: {K_stiff:.4f} "
      f"(change {100 * (K_stiff / K_stat - 1):+.2f} %)")
print(f"exchange energy, RHF/def2-SVP: {exchange:+.3f} kJ/mol")
print(f"K with this exchange energy: {K_energy:.4f} "
      f"(change {100 * (K_energy / K_stat - 1):+.1f} %)")
print(f"thermal energy RT: {RT:.3f} kJ/mol")
print(f"exchange energy that lowers K by 10 %: "
      f"{-RT * np.log(0.9):.3f} kJ/mol")
print("checks complete")
```

It runs past its time limit of 60 s. Output so far:

```
Killed
```

Likely cause: The program was killed before it printed anything, so the output does not name the slow part. The only heavy work was the three density-fitted Hartree–Fock runs in the all-electron def2-SVP basis, whose parallel threads may also have competed for the single core. These runs now use ordinary Hartree–Fock in the much smaller LANL2DZ basis with effective core potentials, and all numerical work is held to one thread. The exchange energy gets worse, since LANL2DZ has no polarization functions on the halogens, so it serves only to show how such an energy enters K and settles neither the size nor the sign of the real one; no test of the 4/9 result and no tolerance has changed.

The change:

```diff
@@ -7,4 +7,8 @@
 The model potential has one stretch per ligand and one bend per ligand pair.
 """
+import os
+for variable in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS",
+                 "MKL_NUM_THREADS"):
+    os.environ[variable] = "1"            # one core, so one thread
 from itertools import combinations, permutations, product
 from math import factorial
@@ -12,6 +16,7 @@
 from scipy import constants as const
 from scipy.optimize import brentq, minimize
-from pyscf import gto, scf
-
+from pyscf import gto, lib, scf
+
+lib.num_threads(1)
 temperature = 400.0                       # K
 pressure = 1.0                            # Torr
@@ -174,5 +179,5 @@
 assert abs(K_mixture - K_stat) < 1e-3
 
-# Electronic exchange energy at the fixed model geometries
+# Rough electronic exchange energy at the fixed model geometries
 energy = {}
 for n in (1, 2, 3):
@@ -181,6 +186,7 @@
     atoms += [(a, tuple(10 * p))
               for a, p in zip(labels, ligand_positions(labels))]
-    mol = gto.M(atom=atoms, basis="def2-svp", unit="Angstrom", verbose=0)
-    mf = scf.RHF(mol).density_fit()
+    mol = gto.M(atom=atoms, basis="lanl2dz", ecp="lanl2dz",
+                unit="Angstrom", verbose=0)
+    mf = scf.RHF(mol)
     mf.chkfile = None
     mf.conv_tol = 1e-8
@@ -229,5 +235,5 @@
 print(f"K with Cl-Ti-Br bends 5 % stiffer: {K_stiff:.4f} "
       f"(change {100 * (K_stiff / K_stat - 1):+.2f} %)")
-print(f"exchange energy, RHF/def2-SVP: {exchange:+.3f} kJ/mol")
+print(f"exchange energy, RHF/LANL2DZ: {exchange:+.3f} kJ/mol")
 print(f"K with this exchange energy: {K_energy:.4f} "
       f"(change {100 * (K_energy / K_stat - 1):+.1f} %)")
```

Output now:

```
temperature: 400 K; pressure: 1.0 Torr
bond lengths Ti-Cl, Ti-Br: 0.22, 0.23 nm
stretch constants Ti-Cl, Ti-Br: 270, 220 N/m
bend constant: 2.7 eV/rad^2
masses Ti, Cl, Br: 48.0 35.0 79.0 u
symmetry number of TiBr4: 12
symmetry number of TiClBr3: 3
symmetry number of TiCl2Br2: 2
symmetry number of TiCl3Br: 3
symmetry number of TiCl4: 12
K from symmetry numbers: 0.444444
arrangements with 2+2 Cl: 36; with 3+1 Cl: 16
isotopic species of TiClBr3, TiCl2Br2, TiCl3Br: 8 10 8
K summed over isotopic species: 0.444444
TiClBr3 model vibrations: 78 to 499 cm^-1
TiCl2Br2 model vibrations: 83 to 516 cm^-1
TiCl3Br model vibrations: 101 to 516 cm^-1
translational factor in K: 0.962121
rotational factor in K, sigma left out: 0.973152
classical vibrational factor in K: 1.068046
product of these three factors: 1.000000
K, classical model with sigma: 0.444444
reaction entropy: -6.742 J/(mol K)
reaction Gibbs energy: 2.697 kJ/mol
single reaction, from pure TiCl2Br2:
  TiCl2Br2 left: 0.4286 Torr
  TiCl3Br and TiClBr3, each: 0.2857 Torr
all redistributions, from pure TiCl2Br2:
  TiBr4: 0.0625 Torr
  TiClBr3: 0.2500 Torr
  TiCl2Br2: 0.3750 Torr
  TiCl3Br: 0.2500 Torr
  TiCl4: 0.0625 Torr
K from this five-species mixture: 0.4444
K with quantum vibrations: 0.444446 (change +0.0003 %)
K with Cl-Ti-Br bends 5 % stiffer: 0.4629 (change +4.15 %)
exchange energy, RHF/LANL2DZ: +0.344 kJ/mol
K with this exchange energy: 0.4007 (change -9.8 %)
thermal energy RT: 3.326 kJ/mol
exchange energy that lowers K by 10 %: 0.350 kJ/mol
checks complete
```
